# Two Exchange-Coupled Dangling-Bond Spins in a Magnetic Field

## The question

Two neighbouring dangling bonds each hold one unpaired electron. The spins $\mathbf S_1$ and $\mathbf S_2$ (each spin 1/2, measured in units of $\hbar$) are coupled by exchange and stand in a uniform field $B>0$ along $z$:

$$H=J\,\mathbf S_1\cdot\mathbf S_2+g\mu_B B\,(S_{1z}+S_{2z}),\qquad J>0 .$$

The Zeeman term is positive because an electron's magnetic moment, $-g\mu_B\mathbf S$, is opposite to its spin. The algebra is in atomic units, where $\mu_B=1/2$; the symbol $\mu_B$ is kept so that numbers in other units can be inserted directly.

Data: $g=2$; the singlet lies 1 meV below the triplet at $B=0$; $\mu_B=0.05788$ meV/T; $k=0.08617$ meV/K.

## Part (a): the states without a field

**Question.** Find the eigenstates and energies at $B=0$, and relate $J$ to the given 1 meV.

**Answer.** Let $\mathbf S=\mathbf S_1+\mathbf S_2$. Operators of different electrons' spins commute, so

$$\mathbf S^2=\mathbf S_1^2+\mathbf S_2^2+2\,\mathbf S_1\cdot\mathbf S_2 .$$

Each single-spin square equals $\tfrac12(\tfrac12+1)=\tfrac34$. Hence

$$\mathbf S_1\cdot\mathbf S_2=\tfrac12\left(\mathbf S^2-\tfrac32\right).$$

The eigenstates of $\mathbf S^2$ are therefore those of the exchange term. Start from $|\uparrow\uparrow\rangle$, which has $S=1$, and apply the lowering operator $S_-=S_{1-}+S_{2-}$. This gives $|\downarrow\uparrow\rangle+|\uparrow\downarrow\rangle$, and a second application gives a multiple of $|\downarrow\downarrow\rangle$. The normalised triplet is

$$|T_{+}\rangle=|\uparrow\uparrow\rangle,\quad |T_0\rangle=\frac{|\uparrow\downarrow\rangle+|\downarrow\uparrow\rangle}{\sqrt2},\quad |T_-\rangle=|\downarrow\downarrow\rangle .$$

The remaining orthogonal state is

$$|S\rangle=\frac{|\uparrow\downarrow\rangle-|\downarrow\uparrow\rangle}{\sqrt2}.$$

Both $S_+$ and $S_-$ annihilate it, because the two terms produced cancel, so it has $S=0$. With $\mathbf S^2=S(S+1)$,

$$E_S=\tfrac J2\left(0-\tfrac32\right)=-\tfrac34J,\qquad E_T=\tfrac J2\left(2-\tfrac32\right)=\tfrac14J .$$

The gap is $E_T-E_S=J$, so $J=1$ meV. This identification belongs to the convention $H=J\,\mathbf S_1\cdot\mathbf S_2$. If the coupling were written $2J'\,\mathbf S_1\cdot\mathbf S_2$, the same gap would mean $J'=0.5$ meV.

## Part (b): the change of ground state

**Question.** Find the levels for $B>0$, the field $B_c$ at which the ground state becomes spin-polarised, and the magnetic moment on each side of it.

**Answer.** The Zeeman term is $g\mu_BB\,S_z$. Since $S_z$ commutes with $\mathbf S^2$, it commutes with the exchange term. The four states keep their form and their energies add:

$$E_S=-\tfrac34J,\qquad E_m=\tfrac14J+m\,g\mu_BB,\quad m=-1,0,1 .$$

The lowest triplet state is $m=-1$. Its distance from the singlet is

$$E_{-1}-E_S=J-g\mu_BB ,$$

which changes sign at

$$B_c=\frac{J}{g\mu_B}.$$

The states $m=0$ and $m=1$ lie at least $J$ above the singlet and are never lowest. In atomic units $g\mu_B=1$ for $g=2$, so $B_c$ and $J$ have the same numerical value, $3.675\times10^{-5}$. In laboratory units

$$B_c=\frac{1.000\ \text{meV}}{0.11577\ \text{meV/T}}=8.64\ \text{T}.$$

Each spin in $|T_-\rangle$ gains $g\mu_BB/2$ from the field. The two together gain $g\mu_BB$, and it is this sum that must pay for the exchange energy $J$.

The levels on either side show the exchange of places. At 4 T the singlet is at $-0.750$ meV and $m=-1$ at $-0.213$ meV. At 12 T the singlet is still at $-0.750$ meV, while $m=-1$ has fallen to $-1.139$ meV.

The moment along the field is $M=-dE_0/dB$, where $E_0$ is the ground-state energy. Below $B_c$, $E_0=-\tfrac34J$ and $M=0$. Above it, $E_0=\tfrac14J-g\mu_BB$ and $M=g\mu_B=2\mu_B$. The energy is continuous but its slope jumps. The spins point against the field and their moments along it.

If $J\to0^+$, $B_c\to0$. If $J<0$, the triplet is already lowest at zero field, and any $B>0$ selects $|T_-\rangle$: there is then no threshold.

## Part (c): does the result survive when the electrons can hop?

**Question.** Replace the fixed spins by two electrons in two orthonormal orbitals $a$ and $b$, with hopping $t>0$ and repulsion $U$ when both occupy one orbital. Find the singlet-triplet gap, the $t$ that gives 1 meV when $U=0.5$ eV, and the doubly occupied weight of the ground singlet. Does $B_c$ change at fixed gap?

**Answer.** The Hamiltonian is

$$H=-t\,\mathcal T+U(n_{a\uparrow}n_{a\downarrow}+n_{b\uparrow}n_{b\downarrow})+g\mu_BB\,S_z,$$

$$\mathcal T=\sum_\sigma(a_\sigma^\dagger b_\sigma+b_\sigma^\dagger a_\sigma).$$

In the triplet state $a_\uparrow^\dagger b_\uparrow^\dagger|0\rangle$, hopping would put two equal spins in one orbital, which the Pauli principle forbids. Its energy at $B=0$ is zero, and spin-rotation symmetry gives the other two triplet states the same energy.

For the singlets, take

$$|C\rangle=\frac{a_\uparrow^\dagger b_\downarrow^\dagger-a_\downarrow^\dagger b_\uparrow^\dagger}{\sqrt2}|0\rangle,\qquad |I_\pm\rangle=\frac{a_\uparrow^\dagger a_\downarrow^\dagger\pm b_\uparrow^\dagger b_\downarrow^\dagger}{\sqrt2}|0\rangle .$$

The operator $\mathcal T$ moves one electron at a time to the other orbital, so

$$\mathcal T a_\uparrow^\dagger b_\downarrow^\dagger|0\rangle=(b_\uparrow^\dagger b_\downarrow^\dagger+a_\uparrow^\dagger a_\downarrow^\dagger)|0\rangle ,$$

$$\mathcal T a_\downarrow^\dagger b_\uparrow^\dagger|0\rangle=(b_\downarrow^\dagger b_\uparrow^\dagger+a_\downarrow^\dagger a_\uparrow^\dagger)|0\rangle=-(b_\uparrow^\dagger b_\downarrow^\dagger+a_\uparrow^\dagger a_\downarrow^\dagger)|0\rangle .$$

The last sign comes from exchanging fermion operators. Subtracting the lines and dividing by $\sqrt2$ gives $\mathcal T|C\rangle=2|I_+\rangle$. On $|I_-\rangle$ the two contributions are equal and cancel, so that state stays at energy $U$. The other two singlets form the matrix

$$\begin{pmatrix}0&-2t\\-2t&U\end{pmatrix},\qquad E^2-UE-4t^2=0 .$$

The lower root is negative, below the triplet at zero:

$$J=-E=\tfrac12\left(\sqrt{U^2+16t^2}-U\right).$$

Setting $E=-J$ in the quadratic gives $4t^2=J(J+U)$, hence

$$t=\tfrac12\sqrt{J(J+U)}=\tfrac12\sqrt{1\times501}\ \text{meV}=11.2\ \text{meV}.$$

Write the ground singlet as $c|C\rangle+i|I_+\rangle$ with real amplitudes $c$ and $i$. The first row of $(H-E)v=0$ is $Jc-2ti=0$, so $i/c=J/(2t)$. The doubly occupied weight is

$$\frac{i^2}{c^2+i^2}=\frac{J^2}{4t^2+J^2}=\frac{J^2}{J(J+U)+J^2}=\frac{J}{U+2J}=\frac1{502}\approx0.2\ \text{percent}.$$

For $t\ll U$ the gap tends to $4t^2/U$: hopping lowers the singlet by a virtual visit to a doubly occupied orbital, a route closed to the triplet.

The field acts here through $S_z$ alone. It leaves all singlets in place and shifts the triplets by $mg\mu_BB$, so $B_c=J/(g\mu_B)$ holds for any $t$ and $U$ that give the same $J$. Numerical diagonalisation of the six two-electron states, following the spin of the lowest one, places the change at 8.638 T, in agreement.

## Part (d): temperature

**Question.** Find the thermal polarisation $P=-\langle S_z\rangle$ for the spin Hamiltonian. Evaluate it at $B_c$ for 0.1, 4.2 and 300 K, and find the width of the step when $kT\ll J$.

**Answer.** Measure energies from the $m=0$ triplet state and put $b=g\mu_BB/kT$. The singlet has Boltzmann factor $e^{J/kT}$ and the triplet states have $e^{-mb}$. Therefore

$$P=\frac{e^b-e^{-b}}{e^{J/kT}+1+e^b+e^{-b}}=\frac{2\sinh b}{1+2\cosh b+e^{J/kT}} .$$

At $B_c$, $b=J/kT$, and $J/k=11.6$ K.

- At 0.1 K, $P=0.500$: the singlet and $|T_-\rangle$ are equally populated and the others are empty.
- At 4.2 K, $b=2.76$ and $P=0.482$.
- At 300 K, $b=0.0387$ and $P=0.019$.

When $b$ and $J/kT$ are both small, the numerator tends to $2b$ and the denominator to 4, so $P\approx b/2$. This is linear in the field and has no step. At room temperature the ground state still changes at $B_c$, but all four levels are almost equally occupied and the change leaves hardly any mark on the polarisation.

For $kT\ll J$ and $B$ near $B_c$, only the two crossing states matter:

$$P\approx\frac1{1+e^{(J-g\mu_BB)/kT}} .$$

$P=0.9$ requires $g\mu_BB-J=kT\ln9$, and $P=0.1$ requires the opposite sign. The 10 to 90 percent width is

$$\Delta B=\frac{2\ln9\;kT}{g\mu_B}.$$

At 0.1 K this is $4.394\times0.008617/0.11577=0.33$ T. At 4.2 K the same expression gives about 14 T, and the full formula for $P$ gives 13 T, so the step is wider than $B_c$ itself. The two-level form then fails at low field: it gives $P=0.06$ at $B=0$, where the true polarisation is zero.

## Part (e): a crossing or an avoided crossing?

**Question.** Suppose each bond has an axial $g$ tensor, with $g_\parallel=2.001$ along the bond and $g_\perp=2.009$ across it. The two bond axes lie in the $xz$ plane at angles $\pm\theta$ to the field, with $\cos2\theta=1/3$, as for two tetrahedral bond axes. Find the smallest separation of the two lowest levels and describe the ground state there.

**Answer.** For a bond axis $\mathbf n$ the tensor is $g_\perp\mathbf 1+(g_\parallel-g_\perp)\mathbf n\mathbf n$. With $\mathbf n=(\pm\sin\theta,0,\cos\theta)$ and the field along $z$, each spin sees

$$g_{zz}=g_\parallel\cos^2\theta+g_\perp\sin^2\theta,\qquad g_{zx}=\pm(g_\parallel-g_\perp)\sin\theta\cos\theta .$$

The transverse terms have opposite signs on the two sites and form

$$H'=\tfrac12\Delta h\,(S_{1x}-S_{2x}),\qquad \Delta h=(g_\parallel-g_\perp)\sin2\theta\;\mu_BB .$$

Since $S_x|\downarrow\rangle=\tfrac12|\uparrow\rangle$,

$$(S_{1x}-S_{2x})|\downarrow\downarrow\rangle=\tfrac12\left(|\uparrow\downarrow\rangle-|\downarrow\uparrow\rangle\right)=\frac{1}{\sqrt2}|S\rangle .$$

The coupling is thus $V=\langle S|H'|T_-\rangle=\Delta h/(2\sqrt2)$. Two levels a distance $\delta=J-g_{zz}\mu_BB$ apart, coupled by $V$, repel to a separation $\sqrt{\delta^2+4V^2}$. To leading order in the anisotropy the minimum is at $\delta=0$:

$$\text{gap}_{\min}=2|V|=\frac{|\Delta h|}{\sqrt2}.$$

From $\cos2\theta=1/3$ follow $\cos^2\theta=2/3$, $\sin^2\theta=1/3$ and $\sin2\theta=0.943$. Then $g_{zz}=2.0037$, and the minimum moves from 8.638 T to 8.622 T. There

$$|\Delta h|=0.008\times0.943\times0.05788\times8.622\ \text{meV}=3.76\ \mu\text{eV},$$

and the gap is 2.66 μeV. Diagonalising the full four-state Hamiltonian gives the same value.

The ground state now turns continuously from singlet to $|T_-\rangle$, with weight

$$p_-=\tfrac12\left(1-\frac{\delta}{\sqrt{\delta^2+4V^2}}\right)$$

in the polarised state. At the minimum gap the polarisation is one half. For $p_-=0.1$ or $0.9$ the fraction must be $\pm0.8$, so $|\delta|=\tfrac43\,(2|V|)$. The 10 to 90 percent width is therefore $\tfrac83$ of the gap. The gap corresponds to 0.023 T, and the width to about 0.06 T. This is smaller than the thermal width of 0.33 T at 0.1 K.

If both bonds had the same axis, the two sites would see the same effective field. The Zeeman term would then contain only components of $\mathbf S$, all of which give zero on the singlet, and the crossing would remain sharp at zero temperature.

## Part (f): other small couplings

**Question.** Find the effect near $B_c$ of (i) an antisymmetric exchange $D(\mathbf S_1\times\mathbf S_2)_x$, (ii) a contact coupling $A\,\mathbf I\cdot\mathbf S_1$ to one spin-1/2 nucleus, and (iii) the magnetic dipole interaction at a separation $R=1$ nm. Use $D=4$ μeV, estimated as $J(g_\perp-g_\parallel)/g$, and $A=1.74$ μeV, which corresponds to a 15 mT splitting. Treat each separately, with isotropic $g=2$.

**Answer.** (i) With $S_y|\downarrow\rangle=-\tfrac i2|\uparrow\rangle$ and $S_z|\downarrow\rangle=-\tfrac12|\downarrow\rangle$,

$$(S_{1y}S_{2z}-S_{1z}S_{2y})|\downarrow\downarrow\rangle=\tfrac i4\left(|\uparrow\downarrow\rangle-|\downarrow\uparrow\rangle\right)=\frac{i}{2\sqrt2}|S\rangle .$$

The coupling has magnitude $D/(2\sqrt2)$ and the minimum gap is $D/\sqrt2=2.8$ μeV. This is as large as the effect in part (e). When both are present their complex matrix elements add, not their gaps. For the $x$ direction used here one element is imaginary and the other real, and the joint gap is 3.9 μeV. If both sites lie in the $xz$ plane and this is a mirror plane of the pair, symmetry allows only the $y$ direction. Both elements are then real, and with the same $D$ the joint gap is 5.5 μeV or only 0.17 μeV, depending on the sign of $D$. The smaller value is a near-cancellation of two terms, $\big||D|-|\Delta h|\big|/\sqrt2$. Since $D$ is only an order-of-magnitude estimate, this gap could lie anywhere from almost zero to a few μeV.

(ii) Write $\mathbf I\cdot\mathbf S_1=I_zS_{1z}+\tfrac12(I_+S_{1-}+I_-S_{1+})$. Because $S_{1-}|S\rangle=|\downarrow\downarrow\rangle/\sqrt2$, the singlet with nuclear spin down couples to $|T_-\rangle$ with nuclear spin up, with strength $A/(2\sqrt2)$. The gap between these two is $A/\sqrt2=1.2$ μeV. The total $z$ component of spin is conserved, so the singlet with nuclear spin up has no such partner in $|T_-\rangle$. With the nuclear Zeeman energy left out, as here, its level stays between the two repelled ones, about 0.6 μeV above the lower one at their closest approach. It crosses only $|T_-\rangle$ with nuclear spin down. The omitted term is not small on this scale. For $^{29}$Si the nuclear Zeeman splitting at $B_c$ is 0.30 μeV. It leaves the 1.2 μeV gap unchanged, but it moves the third level by 0.30 μeV relative to the other two, so that this level no longer stays between them at all fields.

(iii) In SI form,

$$H_d=d\left[\mathbf S_1\cdot\mathbf S_2-3(\mathbf S_1\cdot\mathbf n)(\mathbf S_2\cdot\mathbf n)\right],\qquad d=\frac{\mu_0(g\mu_B)^2}{4\pi R^3}=0.215\ \mu\text{eV},$$

where $\mathbf n$ is now the unit vector joining the spins, at angle $\alpha$ to the field. Exchanging the spins leaves $H_d$ unchanged, while the singlet changes sign and the triplets do not. Hence $H_d$ cannot mix them.

On the singlet, $\mathbf S_2\cdot\mathbf n$ acts as $-\mathbf S_1\cdot\mathbf n$, so the product of the two is $-\tfrac14$ and the bracket is $-\tfrac34+\tfrac34=0$. In $|T_-\rangle$ each spin has mean component $-\tfrac12\cos\alpha$ along $\mathbf n$, so the bracket averages to $\tfrac14(1-3\cos^2\alpha)$. To first order in $d$ the crossing moves by

$$\delta B=\frac{d\,(1-3\cos^2\alpha)}{4g\mu_B},$$

which is $-0.93$ mT for a pair along the field and $+0.46$ mT for a pair across it.

## Part (g): a real interface

**Question.** How far does the result apply to dangling bonds at a Si/SiO$_2$ interface?

**Answer.** The $g$ values, the hyperfine splitting and $U$ used above are rough typical values for such defects. The hyperfine splitting of a real dangling bond depends on the field direction, and 15 mT is typical of a field along the bond. The coupling across the bond is weaker, so the isotropic coupling of part (f) overstates the gap found there. When the field is not along the bond, this anisotropy also opens a smaller gap for the other nuclear state. The splitting arises only where the atom carrying the bond is $^{29}$Si, about 5 percent of natural silicon, so most pairs lack it. Part (c) also omits the Coulomb repulsion $V$ between electrons on different sites, which replaces $U$ by $U-V$ in its formulas. At 1 nm, with a dielectric constant between 11.7 and 7.8, $V$ is 0.12 to 0.18 eV. A 1 meV gap then needs $t$ of only 9.7 to 8.9 meV and the doubly occupied weight rises to about 0.3 percent, while $B_c$ at fixed gap is unchanged. The 1 meV gap is a chosen value, and a separation of 1 nm is close: at a defect density of $10^{12}$ cm$^{-2}$, randomly placed defects have their nearest neighbour at 5 nm on average, and only about 3 percent have one within 1 nm. The assumption that matters most is a single, known $J$. Exchange depends on orbital overlap and so varies from pair to pair. As $B_c$ is proportional to $J$, gaps from 0.1 to 10 meV would spread it from 0.86 to 86 T. The pair must also be neutral, with one electron on each bond; a gate bias that adds or removes an electron destroys the two-spin problem. At 300 K the model predicts a polarisation of 0.019 at $B_c$, and no step is visible. Cooling to 4.2 K is not enough for a 1 meV gap: the 10 to 90 percent width falls below $B_c$ only under about 2.6 K, and is still 3.3 T at 1 K.

The field also acts on the orbitals, which the model omits. The diamagnetic energy $e^2B^2r^2/(8m_e)$ at $r=0.5$ nm and $B=B_c$ is 0.41 μeV, or 0.04 percent of $J$. This is an energy scale, not a calculated change of the gap. It is small beside the exchange and Zeeman energies, which are both 1 meV at $B_c$, but not beside the dipole coupling $d$ of part (f).

## Calculated quantities

```
Input gap J = 1.000 meV; g = 2.000
Bohr magneton = 0.0578838 meV/T
Zeeman energy per tesla, g muB = 0.115768 meV/T
Crossing field from formula = 8.6380 T
Crossing field, spin diagonalisation = 8.6380 T
Crossing field, electron model = 8.6380 T
J in atomic units = 3.674932e-05 hartree
Atomic unit of magnetic field = 2.350518e+05 T
Levels in meV: singlet, triplet m=-1, m=0, m=+1
  B = 0.0000 T: -0.7500, 0.2500, 0.2500, 0.2500
  B = 4.0000 T: -0.7500, -0.2131, 0.2500, 0.7131
  B = 8.6380 T: -0.7500, -0.7500, 0.2500, 1.2500
  B = 12.0000 T: -0.7500, -1.1392, 0.2500, 1.6392
Rough input U = 0.500 eV
Hopping giving the chosen J: t = 11.192 meV
Electron-model gap = 1.000000 meV
Doubly occupied weight in singlet = 0.199 percent
Temperature equivalent J/k = 11.605 K
Polarisation -<Sz> at Bc, 0.1 K = 0.5000
Polarisation -<Sz> at Bc, 4.2 K = 0.4818
Polarisation -<Sz> at Bc, 300.0 K = 0.0191
10-90 percent width at 0.1 K = 0.3271 T
Thermal energy at 0.1 K = 8.617 ueV
Rough g along bond = 2.001; across bond = 2.009
Bond tilt from field = 35.264 degrees
Effective g along field = 2.00367
Minimum-gap field with tilted g = 8.6221 T
Minimum gap from tilted g = 2.662 ueV
Same gap as field width = 0.0230 T
Ground-state <Sz> at that gap = -0.499
Estimated antisymmetric exchange D = 4.000 ueV
Minimum gap from D = 2.828 ueV
Rough hyperfine splitting = 15.0 mT
Hyperfine coupling A = 1.737 ueV
Minimum gap from A = 1.228 ueV
Rough separation = 1.00 nm
Dipole coupling d = 0.2147 ueV
Dipole shift, axis along field = -0.927 mT
Dipole shift, axis across field = 0.464 mT
Diamagnetic energy scale = 0.410 ueV
```
